# Fan and Debye-Waller Band Shifts from Two Derivations: a numerical check

```python
"""Fan and Debye-Waller shifts of an electron level, Hartree atomic units.

Result under test: for H = p^2/2 + V and harmonic nuclei, the static shift is
  Fan = mean_q sum (2n+1)|g|^2/(e_n-e_m),  DW = 1/2 sum <u_a u_b> d_ab,
where g is the first-order electron-phonon element, n the Bose occupation and
d the expectation of the second derivative of V for one sublattice.
For rigid ions, d_ab = -2 Re sum_m conj(h_a) h_total_b/(e_n-e_m), where h are
first-derivative elements at q=0 and h_total is their sum over sublattices.
The model is a CsCl-type crystal with Gaussian ions and central springs.
Fractional q is in units of 2 pi/a. Plane-wave truncation commutes with p,
so translational identities hold to rounding in the finite basis.
"""
from collections import Counter
from itertools import product
import numpy as np
from scipy.constants import physical_constants as pc

KB = pc["kelvin-hartree relationship"][0]
HARTREE_EV = pc["Hartree energy in eV"][0]
CELL = 6.0
DEPTH = np.array([1.0, 0.5])
WIDTH = 1.0
MASS = np.array([40000.0, 60000.0])
SPRING_AB, SPRING_SAME = 0.02, 0.01
CUTOFF, SMALL_CUTOFF = 5.8, 3.0
CUBIC = np.array([[0, 0, 0], [0.5, 0.5, 0.5]])
SKEW = np.array([[0, 0, 0], [0.45, 0.52, 0.40]])
CLOSE = np.array([[0, 0, 0], [0.30, 0.25, 0.20]])

# Each spring: sublattices, cell offset, unit direction, spring constant.
SPRINGS = [(0, 1, np.array(n), (2*np.array(n)+1)/np.sqrt(3), SPRING_AB)
           for n in product((-1, 0), repeat=3)]
SPRINGS += [(s, s, np.eye(3, dtype=int)[i], np.eye(3)[i], SPRING_SAME)
            for s in range(2) for i in range(3)]
INTEGERS = np.array(list(product(range(-6, 7), repeat=3)))


def plane_waves(k, cutoff):
    waves = 2*np.pi/CELL*(INTEGERS+np.array(k))
    return waves[0.5*(waves**2).sum(1) < cutoff]


def ion(s, Q, tau):
    amplitude = -DEPTH[s]*(2*np.pi)**1.5*WIDTH**3/CELL**3
    return amplitude*np.exp(-0.5*WIDTH**2*(Q**2).sum(-1)
                            - 1j*(Q@(CELL*tau[s])))


def solve(k, tau, cutoff):
    K = plane_waves(k, cutoff)
    Q = K[:, None]-K[None]
    H = np.diag(0.5*(K**2).sum(1))+ion(0, Q, tau)+ion(1, Q, tau)
    energy, vectors = np.linalg.eigh(H)
    return K, energy, vectors


def first_elements(K_out, vectors, K_in, c, tau):
    Q = K_out[:, None]-K_in[None]
    h = np.empty((2, 3, len(K_out)), complex)
    for s in range(2):
        product_s = ion(s, Q, tau)*c
        for a in range(3):
            h[s, a] = -1j*(Q[:, :, a]*product_s).sum(1)
    return h@vectors.conj()


def second_direct(K, c, tau):
    Q = K[:, None]-K[None]
    flat = Q.reshape(-1, 3)
    result = []
    for s in range(2):
        weight = (c.conj()[:, None]*ion(s, Q, tau)*c).ravel()
        result.append(-(flat.T@(weight[:, None]*flat)).real)
    return np.array(result)


def second_from_first(K, energy, vectors, n, tau, bands=None):
    h = first_elements(K, vectors, K, vectors[:, n], tau)
    gap = energy[n]-energy
    gap[n] = np.inf
    last = len(energy) if bands is None else bands
    return -2*np.einsum("sam,bm->sab", h[:, :, :last].conj(),
                        (h.sum(0)/gap)[:, :last]).real


def dynamical(q):
    D = np.zeros((2, 3, 2, 3), complex)
    for s, t, offset, direction, strength in SPRINGS:
        P = strength*np.outer(direction, direction)
        phase = np.exp(2j*np.pi*np.dot(q, offset))
        D[s, :, s] += P
        D[t, :, t] += P
        D[s, :, t] -= P*phase
        D[t, :, s] -= P*phase.conjugate()
    root = np.repeat(np.sqrt(MASS), 3)
    return D.reshape(6, 6)/np.outer(root, root)


def occupation(omega, T):
    return np.zeros_like(omega) if T == 0 else 1/np.expm1(omega/(KB*T))


def bloch_shift(q_weights, temperatures, tau, cutoff):
    """Static Fan, DW, mean square displacement; dynamic Fan at 0 K."""
    K, energy, vectors = solve((0, 0, 0), tau, cutoff)
    c, level = vectors[:, 0], energy[0]
    second = second_from_first(K, energy, vectors, 0, tau)
    fan = np.zeros(len(temperatures))
    debye = np.zeros(len(temperatures))
    square = np.zeros((len(temperatures), 2))
    dynamic = 0.0
    norm = sum(q_weights.values())
    for q, count in q_weights.items():
        weight = count/norm
        K_q, e_q, v_q = solve(q, tau, cutoff)
        h = first_elements(K_q, v_q, K, c, tau).reshape(6, -1)
        omega2, modes = np.linalg.eigh(dynamical(q))
        keep = omega2 > 1e-12
        assert keep.sum() == (6 if any(q) else 3)
        omega = np.sqrt(omega2[keep])
        pol = modes[:, keep]/np.sqrt(np.repeat(MASS, 3))[:, None]
        pol = pol/np.sqrt(2*omega)
        g2 = abs(h.T@pol)**2
        gap = level-e_q
        if not any(q):
            gap[0] = np.inf
        dynamic += weight*(g2/(gap[:, None]-omega)).sum()
        p = pol.reshape(2, 3, -1)
        for i, T in enumerate(temperatures):
            factor = 2*occupation(omega, T)+1
            fan[i] += weight*((g2/gap[:, None])@factor).sum()
            U = np.einsum("sav,sbv,v->sab", p, p.conj(), factor).real
            debye[i] += weight*0.5*(U*second).sum()
            square[i] += weight*np.trace(U, axis1=1, axis2=2)/3
    return fan, debye, square, dynamic


def full_grid(L):
    return {tuple(np.array(i)/L): 1 for i in product(range(L), repeat=3)}


def cubic_grid(L):
    stars = Counter(tuple(sorted(min(j, L-j) for j in i))
                    for i in product(range(L), repeat=3))
    return {tuple(np.array(i)/L): count for i, count in stars.items()}


def supercell_shift(cells, T, tau, cutoff):
    """Thermal second-order mean from finite differences of eigenvalues."""
    K = np.vstack([plane_waves((j/cells, 0, 0), cutoff)
                   for j in range(cells)])
    Q = K[:, None]-K[None]
    form = [ion(s, Q, np.zeros((2, 3)))/cells for s in range(2)]
    positions = np.array([[CELL*(np.array([l, 0, 0])+tau[s])
                           for s in range(2)] for l in range(cells)])

    def lowest(displacement):
        H = np.diag(0.5*(K**2).sum(1)).astype(complex)
        for l in range(cells):
            for s in range(2):
                place = positions[l, s]+displacement[l, s]
                H += form[s]*np.exp(-1j*(Q@place))
        return np.linalg.eigvalsh(H)[0]

    F = np.zeros((cells, 2, 3, cells, 2, 3))
    for l in range(cells):
        for s, t, offset, direction, strength in SPRINGS:
            j = (l+offset[0]) % cells
            P = strength*np.outer(direction, direction)
            F[l, s, :, l, s] += P
            F[j, t, :, j, t] += P
            F[l, s, :, j, t] -= P
            F[j, t, :, l, s] -= P
    size = 6*cells
    root = np.sqrt(np.tile(np.repeat(MASS, 3), cells))
    omega2, modes = np.linalg.eigh(F.reshape(size, size)/np.outer(root, root))
    assert np.sum(omega2 < 1e-12) == 3
    base = lowest(np.zeros((cells, 2, 3)))
    shift = 0.0
    for value, mode in zip(omega2[3:], modes.T[3:]):
        omega = np.sqrt(value)
        pattern = (mode/root).reshape(cells, 2, 3)
        step = 0.001/abs(pattern).max()
        curvature = (lowest(step*pattern)+lowest(-step*pattern)-2*base)/step**2
        shift += 0.5*curvature*(2*occupation(omega, T)+1)/(2*omega)
    return shift


# Exact electron-boson diagonalization against dynamic second-order theory.
levels = np.array([0.0, 0.31, 0.74])
linear = np.array([[0.20, 0.30, -0.15], [0.30, -0.10, 0.25],
                   [-0.15, 0.25, 0.12]])
quadratic = np.diag([0.7, -0.3, 0.4])
omega_toy, coupling, bosons = 0.05, 3e-4, 40
lower = np.diag(np.sqrt(np.arange(1, bosons)), 1)
x = lower+lower.T
H_toy = (np.kron(np.diag(levels), np.eye(bosons))
         + omega_toy*np.kron(np.eye(3), np.diag(np.arange(bosons)))
         + coupling*np.kron(linear, x)
         + 0.5*coupling**2*np.kron(quadratic, x@x))
e_toy, v_toy = np.linalg.eigh(H_toy)
number = np.arange(30)
toy_shifts = np.array([e_toy[np.argmax(abs(v_toy[j]))]-omega_toy*j
                       for j in number])/coupling**2
boltzmann = np.exp(-number)
toy_exact = (boltzmann@toy_shifts)/boltzmann.sum()
n_toy = 1/np.expm1(1.0)
toy_formula = -linear[0, 0]**2/omega_toy+0.5*quadratic[0, 0]*(2*n_toy+1)
for m in (1, 2):
    toy_formula += linear[m, 0]**2*(n_toy/(-levels[m]+omega_toy)
                                    + (n_toy+1)/(-levels[m]-omega_toy))
assert abs(toy_exact-toy_formula) < 2e-4*abs(toy_formula)

# Rigid-ion tensor identity in a low-symmetry crystal at a general k.
K, energy, vectors = solve((0.13, 0.21, -0.08), SKEW, CUTOFF)
identity_error = 0.0
for band in (0, 1):
    direct = second_direct(K, vectors[:, band], SKEW)
    derived = second_from_first(K, energy, vectors, band, SKEW)
    identity_error = max(identity_error, abs(direct-derived).max())
    assert abs(direct[:, 0, 1]).max() > 1e-6
assert identity_error < 1e-9

# Bloch sums against displaced supercells; springs keep the CsCl directions.
line = {(j/3, 0.0, 0.0): 1 for j in range(3)}
fan_line, dw_line, _, _ = bloch_shift(line, [300], SKEW, SMALL_CUTOFF)
bloch_total = fan_line[0]+dw_line[0]
frozen_total = supercell_shift(3, 300, SKEW, SMALL_CUTOFF)
assert abs(bloch_total-frozen_total) < 5e-4*abs(frozen_total)

# Non-rigid potential W = V + strength V^2: general sum rule survives.
strength = 0.3
K = plane_waves((0.13, 0.21, -0.08), SMALL_CUTOFF)
Q = K[:, None]-K[None]
ions = np.array([ion(s, Q, CLOSE) for s in range(2)])
V = ions.sum(0)
A = np.array([[-1j*Q[:, :, a]*ions[s] for a in range(3)] for s in range(2)])
B = -np.einsum("ija,ijb,sij->sabij", Q, Q, ions)
energy, vectors = np.linalg.eigh(np.diag(0.5*(K**2).sum(1))+V+strength*V@V)
c = vectors[:, 0]
Ac, Bc = A@c, B@c
second = 2*strength*np.einsum("sai,tbi->satb", Ac.conj(), Ac).real
for s in range(2):
    second[s, :, s] += (Bc[s]@c.conj()).real
    second[s, :, s] += 2*strength*(Bc[s]@(V@c).conj()).real
h = ((A+strength*(A@V+V@A))@c)@vectors.conj()
gap = energy[0]-energy
gap[0] = np.inf
fan_tensor = 2*np.einsum("sam,bm->sab", h.conj(), h.sum(0)/gap).real
sum_rule_error = abs(second.sum(2)+fan_tensor).max()
onsite = np.array([second[s, :, s] for s in range(2)])
nonrigid_error = np.linalg.norm(onsite+fan_tensor)/np.linalg.norm(onsite)
assert sum_rule_error < 1e-9 and nonrigid_error > 0.001

# Long-wave longitudinal displacement of unit amplitude at the band bottom.
K, energy, vectors = solve((0, 0, 0), CUBIC, CUTOFF)
c = vectors[:, 0]
d_direct = second_direct(K, c, CUBIC)
d_first = second_from_first(K, energy, vectors, 0, CUBIC)
d_truncated = second_from_first(K, energy, vectors, 0, CUBIC, bands=20)
assert np.allclose(d_direct, d_first, atol=1e-9)
long_wave = []
for q in (0.02, 0.01):
    K_q, e_q, v_q = solve((q, 0, 0), CUBIC, CUTOFF)
    h = first_elements(K_q, v_q, K, c, CUBIC)[:, 0]
    h = h[0]+h[1]*np.exp(2j*np.pi*q*CUBIC[1, 0])
    terms = abs(h)**2/(energy[0]-e_q)
    long_wave.append((terms[0], terms[1:].sum()+0.5*d_direct[:, 0, 0].sum()))
intra_ratio = long_wave[0][0]/long_wave[1][0]
inter_ratio = long_wave[0][1]/long_wave[1][1]
assert abs(intra_ratio-1) < 0.05 and abs(inter_ratio-4) < 0.2

# Cubic reduction, then the worked example on three phonon grids.
full = bloch_shift(full_grid(3), [300], CUBIC, SMALL_CUTOFF)
reduced = bloch_shift(cubic_grid(3), [300], CUBIC, SMALL_CUTOFF)
assert np.allclose(full[0], reduced[0], rtol=1e-8)
assert np.allclose(full[1], reduced[1], rtol=1e-8)
temperatures = [0, 300, 600]
results = {L: bloch_shift(cubic_grid(L), temperatures, CUBIC, CUTOFF)
           for L in (8, 12, 16)}
totals = {L: r[0]+r[1] for L, r in results.items()}
slope = (totals[8][1]-totals[12][1])/(1/8-1/12)
predicted = totals[12][1]+slope*(1/16-1/12)
assert abs(predicted-totals[16][1]) < 0.2*abs(totals[16][1]-totals[8][1])
limit_300 = (16*totals[16][1]-12*totals[12][1])/4
fan, debye, square, dynamic = results[16]
optical = np.sqrt(np.linalg.eigvalsh(dynamical((0, 0, 0)))[-1])

print(f"Lattice constant: {CELL:.1f} bohr; Gaussian width: {WIDTH:.1f} bohr")
print(f"Well depths A, B: {DEPTH[0]:.1f}, {DEPTH[1]:.1f} Ha")
print(f"Masses A, B: {MASS[0]:.0f}, {MASS[1]:.0f} electron masses")
print(f"Springs AB, same: {SPRING_AB:.3f}, {SPRING_SAME:.3f} Ha/bohr^2")
print(f"Plane-wave cutoff: {CUTOFF:.1f} Ha; waves at Gamma: {len(K)}")
print(f"Lowest two Gamma levels: {energy[0]:.6f}, {energy[1]:.6f} Ha")
print(f"Gamma optical phonon energy: {1000*optical:.5f} mHa")
for s, name in enumerate("AB"):
    print(f"d_xx {name}, direct: {d_direct[s,0,0]:.8f} Ha/bohr^2")
    print(f"d_xx {name}, first-order sum: {d_first[s,0,0]:.8f} Ha/bohr^2")
    print(f"d_xx {name}, 20 bands: {d_truncated[s,0,0]:.8f} Ha/bohr^2")
print(f"Electron-boson mean shift/coupling^2, exact: {toy_exact:.6f} Ha")
print(f"Same, second-order formula: {toy_formula:.6f} Ha")
print(f"Largest rigid-ion identity error: {identity_error:.1e} Ha/bohr^2")
print(f"3-cell shift at 300 K, Bloch sum: {1000*bloch_total:.6f} mHa")
print(f"3-cell shift at 300 K, displaced: {1000*frozen_total:.6f} mHa")
print(f"Non-rigid general sum-rule error: {sum_rule_error:.1e} Ha/bohr^2")
print(f"Non-rigid one-site relative error: {100*nonrigid_error:.3f} percent")
for q, values in zip((0.02, 0.01), long_wave):
    print(f"q={q:.2f} (2pi/a), intraband: {values[0]:.7f} Ha/bohr^2")
    print(f"q={q:.2f}, interband + DW: {values[1]:.4e} Ha/bohr^2")
for i, T in enumerate(temperatures):
    print(f"{T} K, L=16, Fan: {1000*fan[i]:.5f} mHa")
    print(f"{T} K, L=16, Debye-Waller: {1000*debye[i]:.5f} mHa")
    print(f"{T} K, L=16, total: {1000*totals[16][i]:.5f} mHa"
          f" = {1000*HARTREE_EV*totals[16][i]:.3f} meV")
    print(f"{T} K, <u_x^2> A, B: {square[i,0]:.6f}, {square[i,1]:.6f} bohr^2")
print(f"0 K, L=16, dynamic Fan: {1000*dynamic:.5f} mHa")
print(f"0 K, L=16, dynamic total: {1000*(dynamic+debye[0]):.5f} mHa")
for L in (8, 12, 16):
    print(f"L={L}, static totals at 0, 300 K: {1000*totals[L][0]:.5f}, "
          f"{1000*totals[L][1]:.5f} mHa")
print(f"300 K total, 1/L extrapolation: {1000*limit_300:.5f} mHa"
      f" = {1000*HARTREE_EV*limit_300:.3f} meV")
print("PASS")
```

Running it gives:

```
Lattice constant: 6.0 bohr; Gaussian width: 1.0 bohr
Well depths A, B: 1.0, 0.5 Ha
Masses A, B: 40000, 60000 electron masses
Springs AB, same: 0.020, 0.010 Ha/bohr^2
Plane-wave cutoff: 5.8 Ha; waves at Gamma: 147
Lowest two Gamma levels: -0.140821, 0.251762 Ha
Gamma optical phonon energy: 1.49071 mHa
d_xx A, direct: 0.05541010 Ha/bohr^2
d_xx A, first-order sum: 0.05541010 Ha/bohr^2
d_xx A, 20 bands: 0.04861738 Ha/bohr^2
d_xx B, direct: 0.00182410 Ha/bohr^2
d_xx B, first-order sum: 0.00182410 Ha/bohr^2
d_xx B, 20 bands: 0.00243054 Ha/bohr^2
Electron-boson mean shift/coupling^2, exact: -0.703597 Ha
Same, second-order formula: -0.703598 Ha
Largest rigid-ion identity error: 9.9e-16 Ha/bohr^2
3-cell shift at 300 K, Bloch sum: -0.318248 mHa
3-cell shift at 300 K, displaced: -0.318248 mHa
Non-rigid general sum-rule error: 7.6e-17 Ha/bohr^2
Non-rigid one-site relative error: 9.911 percent
q=0.02 (2pi/a), intraband: -0.0215776 Ha/bohr^2
q=0.02, interband + DW: -1.0156e-05 Ha/bohr^2
q=0.01 (2pi/a), intraband: -0.0215903 Ha/bohr^2
q=0.01, interband + DW: -2.5382e-06 Ha/bohr^2
0 K, L=16, Fan: -1.08686 mHa
0 K, L=16, Debye-Waller: 0.89213 mHa
0 K, L=16, total: -0.19473 mHa = -5.299 meV
0 K, <u_x^2> A, B: 0.010448, 0.008674 bohr^2
300 K, L=16, Fan: -2.24660 mHa
300 K, L=16, Debye-Waller: 1.89931 mHa
300 K, L=16, total: -0.34730 mHa = -9.450 meV
300 K, <u_x^2> A, B: 0.022145, 0.021452 bohr^2
600 K, L=16, Fan: -4.15869 mHa
600 K, L=16, Debye-Waller: 3.53033 mHa
600 K, L=16, total: -0.62836 mHa = -17.099 meV
600 K, <u_x^2> A, B: 0.041133, 0.040771 bohr^2
0 K, L=16, dynamic Fan: -1.08337 mHa
0 K, L=16, dynamic total: -0.19124 mHa
L=8, static totals at 0, 300 K: -0.19372, -0.33917 mHa
L=12, static totals at 0, 300 K: -0.19448, -0.34464 mHa
L=16, static totals at 0, 300 K: -0.19473, -0.34730 mHa
300 K total, 1/L extrapolation: -0.35527 mHa = -9.667 meV
PASS
```
